# Thermal Expansion Is the Smaller Part of the NV Splitting Drift: a numerical check

```python
"""
Temperature drift of a defect's zero-field splitting D.
Result under test: at fixed pressure
    dD/dT = (dD/dT at fixed strain) + beta * (dD/dstrain at fixed T),
where the fixed-strain part is, to leading order, sum_i c_i dn_i/dT:
quadratic in vibrational amplitude, linear in Bose occupations n_i.
Thermal strain is also a sum over occupations, so D(T) alone hardly separates
the two parts; the pressure coefficient of D does.
Symbols: strain = relative volume change, beta = its temperature derivative,
gamma = Grueneisen parameter, c_i = coupling of D to the occupation of mode i.
Units: D in MHz, phonon energies in meV, T in K, pressure in GPa.
Small operator tests use hbar = mass = 1 and dimensionless numbers.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

KB = const.k / const.e * 1e3                # meV per K
GPA_A3 = 1e-21 / const.e * 1e3              # GPa * cubic angstrom in meV
MEV_MHZ = const.e * 1e-3 / const.h * 1e-6   # meV in MHz


def bose(energy, temp):
    return 1.0 / np.expm1(energy / (KB * temp))


def ladder(size):
    return np.diag(np.sqrt(np.arange(1, size)), 1)


# ---- rough sizes for the NV centre: how much can expansion explain? ----
nv_drift, nv_press, nv_bulk, nv_beta = -74.0, 15.0, 440.0, 3e-6
nv_expansion = -nv_press * nv_bulk * nv_beta * 1e3     # kHz/K
nv_share = nv_expansion / nv_drift
nv_needed = -nv_drift * 1e-3 / (nv_bulk * nv_beta)
assert nv_share * 1.2**3 < 0.5
print("NV, rough inputs: drift %.0f kHz/K, dD/dP %.0f MHz/GPa" % (nv_drift, nv_press))
print("NV, rough inputs: bulk modulus %.0f GPa, beta %.1e /K" % (nv_bulk, nv_beta))
print("NV expansion part: %.0f kHz/K, share %.2f" % (nv_expansion, nv_share))
print("NV share with all three inputs 20%% higher: %.2f" % (nv_share * 1.2**3))
print("NV constant-volume remainder: %.0f kHz/K" % (nv_drift - nv_expansion))
print("dD/dP needed for expansion alone: %.0f MHz/GPa" % nv_needed)

# ---- thermal mean of D for two anharmonically coupled modes ----
size, w_breath, w_vib, cubic, temp0 = 24, 1.3, 1.0, 0.05, 0.6
low = ladder(size)
one = np.eye(size)
big_q = np.kron((low + low.T) / np.sqrt(2 * w_breath), one)
small_q = np.kron(one, (low + low.T) / np.sqrt(2 * w_vib))
levels = np.arange(size) + 0.5
q_sq = small_q @ small_q
ham = np.diag(np.add.outer(w_breath * levels, w_vib * levels).ravel())
ham = ham + 0.5 * cubic * big_q @ q_sq
ham = ham + cubic**2 / (8 * w_breath**2) * q_sq @ q_sq   # keeps potential bounded
energy, vec = np.linalg.eigh(ham)
prob = np.exp(-(energy - energy[0]) / temp0)
prob /= prob.sum()
d_breath, d_curv = 1.0, -0.7
d_operator = d_breath * big_q + 0.5 * d_curv * q_sq
mean_numeric = prob @ np.einsum("ij,ij->j", vec, d_operator @ vec)
occ = 1 / np.expm1(w_vib / temp0)
mean_bare = d_curv / (2 * w_vib) * (occ + 0.5)
mean_formula = (d_curv - d_breath * cubic / w_breath**2) / (2 * w_vib) * (occ + 0.5)
assert abs(mean_formula / mean_numeric - 1) < 3e-3
assert abs(mean_bare / mean_numeric - 1) > 2e-2
print("two-mode test, mean D shift (dimensionless): diagonalized %.5f" % mean_numeric)
print("  formula %.5f, without anharmonic term %.5f" % (mean_formula, mean_bare))

# ---- linear spin-phonon coupling taken to second order ----
size, g_diag = 40, 0.03
low = ladder(size)
number = np.diag(np.arange(size, dtype=float))
shifted = np.linalg.eigvalsh(number + g_diag * (low + low.T))[:6]
assert np.allclose(shifted - np.arange(6), -g_diag**2, atol=1e-9)
split, g_flip, n_test = 0.05, 0.02, 3
ham = np.kron(np.eye(2), number) + np.kron(np.diag([0.0, split]), np.eye(size))
ham = ham + g_flip * np.kron(np.array([[0.0, 1.0], [1.0, 0.0]]), low + low.T)
energy, vec = np.linalg.eigh(ham)
e_low = energy[np.argmax(abs(vec[n_test]))]
e_up = energy[np.argmax(abs(vec[size + n_test]))]
flip_numeric = e_up - e_low - split
flip_formula = -2 * (2 * n_test + 1) * split * g_flip**2 / (1 - split**2)
assert abs(flip_numeric / flip_formula - 1) < 0.02
g_real, w_real = 10.0, 60.0
print("linear coupling %.0f MHz, mode %.0f meV: g^2/omega = %.1f Hz"
      % (g_real, w_real, g_real**2 / (w_real * MEV_MHZ) * 1e6))

# ---- bond fluctuations and thermal energy in a periodic scalar lattice ----
side = 5
sites = np.arange(side**3).reshape(side, side, side)
dyn = 6.0 * np.eye(side**3)
for axis in range(3):
    for step in (1, -1):
        dyn[sites.ravel(), np.roll(sites, step, axis).ravel()] -= 1.0
eig, modes = np.linalg.eigh(dyn)
omega, modes = np.sqrt(eig[1:]), modes[:, 1:]      # uniform translation removed
bond = modes[sites[0, 0, 0]] - modes[sites[1, 0, 0]]
for temp in (0.3, 1.0):
    occ = 1 / np.expm1(omega / temp)
    variance = np.sum(bond**2 * occ / omega)
    thermal = np.sum(omega * occ) / side**3
    assert abs(variance / (thermal / 3) - 1) < 1e-8
    print("lattice, T=%.1f: bond variance / thermal energy = %.6f"
          % (temp, variance / thermal))

# ---- model solid and model defect, round parameters ----
CUT, BULK, VOL, GAMMA = 160.0, 400.0, 6.0, 0.8
PRESS_COEF, C_BAND, C_LOCAL, W_LOCAL = 15.0, -250.0, -20.0, 65.0
STIFF = BULK * VOL * GPA_A3                         # meV per atom
D_STRAIN = -BULK * PRESS_COEF                       # MHz per unit strain
node, weight = np.polynomial.legendre.leggauss(200)
freq, weight = CUT * (node + 1) / 2, CUT * weight / 2
dos = 9 * freq**2 / CUT**3 * weight                 # three modes per atom
def_freq = np.append(freq, W_LOCAL)
def_coup = np.append(C_BAND * 4 * freq**3 / CUT**4 * weight, C_LOCAL)


def strain(temp, press=0.0):
    def force(eps):
        soft = freq * (1 - GAMMA * eps)
        return (STIFF * eps + press * VOL * GPA_A3
                - GAMMA * np.sum(dos * freq * bose(soft, temp)))
    return brentq(force, -0.05, 0.05, xtol=1e-15)


def splitting(eps, temp):
    """D minus its value at T = 0 and P = 0, in MHz."""
    soft = def_freq * (1 - GAMMA * eps)
    return D_STRAIN * eps + np.sum(def_coup * bose(soft, temp))


def free_energy(eps, temp):
    soft = freq * (1 - GAMMA * eps)
    thermal = KB * temp * np.sum(dos * np.log1p(-np.exp(-soft / (KB * temp))))
    return 0.5 * STIFF * eps**2 + thermal


for temp in (300.0, 500.0):
    found = minimize_scalar(free_energy, bounds=(-0.01, 0.01), args=(temp,),
                            method="bounded", options={"xatol": 1e-10}).x
    linear = GAMMA * np.sum(dos * freq * bose(freq, temp)) / STIFF
    assert abs(found / linear - 1) < 0.01
    assert abs(found / strain(temp) - 1) < 1e-3
    print("strain at %.0f K: minimized %.3e, formula %.3e" % (temp, found, linear))
ratio_strain = strain(40.0) / strain(20.0)
ratio_d = splitting(strain(40.0), 40.0) / splitting(strain(20.0), 20.0)
assert abs(ratio_strain / 16 - 1) < 0.01 and abs(ratio_d / 16 - 1) < 0.01
print("40 K to 20 K ratio: strain %.2f, D shift %.2f" % (ratio_strain, ratio_d))


def slopes(temp):
    """Total, fixed-strain and expansion slopes (kHz/K), beta, dD/dP, B."""
    eps = strain(temp)
    up, down = strain(temp + 1), strain(temp - 1)
    total = (splitting(up, temp + 1) - splitting(down, temp - 1)) / 2
    fixed = (splitting(eps, temp + 1) - splitting(eps, temp - 1)) / 2
    beta = (up - down) / 2
    squeezed, stretched = strain(temp, 0.1), strain(temp, -0.1)
    d_press = (splitting(squeezed, temp) - splitting(stretched, temp)) / 0.2
    bulk = -0.2 / (squeezed - stretched)
    return 1e3 * total, 1e3 * fixed, -1e3 * bulk * d_press * beta, beta, d_press, bulk


print("model: cutoff %.0f meV, B %.0f GPa, V %.0f A^3, gamma %.1f"
      % (CUT, BULK, VOL, GAMMA))
print("model: static dD/dP %.0f MHz/GPa, band coupling %.0f MHz" % (PRESS_COEF, C_BAND))
print("model: local coupling %.0f MHz at %.0f meV" % (C_LOCAL, W_LOCAL))
print("zero-point shift of D: %.1f MHz" % (def_coup.sum() / 2))
for temp in (100.0, 200.0, 300.0, 400.0, 500.0):
    total, fixed, expand, beta, d_press, bulk = slopes(temp)
    assert abs((fixed + expand) / total - 1) < 1e-3
    print("%.0f K: dD/dT %.2f, phonon %.2f, expansion %.2f kHz/K, share %.2f"
          % (temp, total, fixed, expand, expand / total))
total, fixed, expand, beta, d_press, bulk = slopes(300.0)
print("300 K: beta %.2e /K, dD/dP %.2f MHz/GPa, B %.1f GPa" % (beta, d_press, bulk))

# ---- synthetic measurement and fits ----
NOISE = 0.03
temps = np.arange(10.0, 501.0, 10.0)
eps_data = np.array([strain(t) for t in temps])
clean = np.array([splitting(e, t) for e, t in zip(eps_data, temps)])
data = clean + NOISE * np.random.default_rng(1).standard_normal(len(temps))
expansion = -bulk * d_press * eps_data              # from pressure data and strain
print("data: %d points, %.0f to %.0f K, noise %.2f MHz, shift at top %.2f MHz"
      % (len(temps), temps[0], temps[-1], NOISE, clean[-1]))


def linear_part(pair, target):
    basis = np.column_stack([np.ones_like(temps), bose(pair[0], temps),
                             bose(pair[1], temps)])
    coef = np.linalg.lstsq(basis, target, rcond=None)[0]
    return coef, np.sum((target - basis @ coef)**2)


def fit_two_modes(target):
    def cost(pair):
        if not 5 < pair[0] < pair[1] - 1 < 400:
            return 1e9
        return linear_part(pair, target)[1]
    grid = [(a, b) for a in range(20, 86, 5) for b in range(90, 206, 5)]
    best = minimize(cost, min(grid, key=cost), method="Nelder-Mead",
                    options={"xatol": 1e-3, "fatol": 1e-10, "maxiter": 600}).x
    coef, square = linear_part(best, target)
    return best, coef, np.sqrt(square / (len(temps) - 5))


def mode_slope(pair, coef, temp):
    step = [bose(w, temp + 1) - bose(w, temp - 1) for w in pair]
    return 1e3 * (coef[1] * step[0] + coef[2] * step[1]) / 2


for factor in (0, 1, 2, 3):
    pair, coef, rms = fit_two_modes(data - factor * expansion)
    phonon = mode_slope(pair, coef, 300.0)
    assert rms < 1.5 * NOISE
    print("expansion x%d: rms %.4f MHz; 300 K expansion %.1f, phonon %.1f kHz/K"
          % (factor, rms, factor * expand, phonon))
    if factor == 1:
        assert abs(phonon - fixed) < 2.0
        kept_pair, kept_coef = pair, coef
print("fit x1: modes %.1f and %.1f meV, couplings %.1f and %.1f MHz"
      % (kept_pair[0], kept_pair[1], kept_coef[1], kept_coef[2]))

# noise part of the expansion factor's error when every parameter is free;
# two discrete modes misrepresent the band, which adds a larger bias:
# a free fit to noise-free data gives a factor of about 3.2 instead of 1
columns = [np.ones_like(temps), expansion]
for mode, amplitude in zip(kept_pair, kept_coef[1:]):
    columns.append(bose(mode, temps))
    columns.append(amplitude * (bose(mode + 0.01, temps) - bose(mode - 0.01, temps)) / 0.02)
others = np.column_stack([columns[0]] + columns[2:])
others = others / np.linalg.norm(others, axis=0)
left = expansion - others @ np.linalg.lstsq(others, expansion, rcond=None)[0]
factor_error = NOISE / np.linalg.norm(left)
assert factor_error > 0.3
print("free expansion factor: noise error %.2f, misfit bias excluded (true value 1)" % factor_error)

# expansion as the only mechanism
basis = np.column_stack([np.ones_like(temps), expansion])
only = np.linalg.lstsq(basis, data, rcond=None)[0]
only_rms = np.sqrt(np.sum((data - basis @ only)**2) / (len(temps) - 2))
assert only[1] > 3
print("expansion only: needs factor %.2f, i.e. dD/dP %.1f MHz/GPa, rms %.3f MHz"
      % (only[1], only[1] * d_press, only_rms))

print("finished without a failed check")
```

Output:

```
NV, rough inputs: drift -74 kHz/K, dD/dP 15 MHz/GPa
NV, rough inputs: bulk modulus 440 GPa, beta 3.0e-06 /K
NV expansion part: -20 kHz/K, share 0.27
NV share with all three inputs 20% higher: 0.46
NV constant-volume remainder: -54 kHz/K
dD/dP needed for expansion alone: 56 MHz/GPa
two-mode test, mean D shift (dimensionless): diagonalized -0.26730
  formula -0.26734, without anharmonic term -0.25650
linear coupling 10 MHz, mode 60 meV: g^2/omega = 6.9 Hz
lattice, T=0.3: bond variance / thermal energy = 0.333333
lattice, T=1.0: bond variance / thermal energy = 0.333333
strain at 300 K: minimized 2.981e-04, formula 2.978e-04
strain at 500 K: minimized 1.429e-03, formula 1.424e-03
40 K to 20 K ratio: strain 16.00, D shift 16.00
model: cutoff 160 meV, B 400 GPa, V 6 A^3, gamma 0.8
model: static dD/dP 15 MHz/GPa, band coupling -250 MHz
model: local coupling -20 MHz at 65 meV
zero-point shift of D: -135.0 MHz
100 K: dD/dT -3.99, phonon -2.99, expansion -1.01 kHz/K, share 0.25
200 K: dD/dT -33.57, phonon -25.84, expansion -7.73 kHz/K, share 0.23
300 K: dD/dT -81.63, phonon -60.88, expansion -20.75 kHz/K, share 0.25
400 K: dD/dT -128.71, phonon -94.19, expansion -34.52 kHz/K, share 0.27
500 K: dD/dT -166.37, phonon -120.45, expansion -45.91 kHz/K, share 0.28
300 K: beta 3.45e-06 /K, dD/dP 15.05 MHz/GPa, B 399.7 GPa
data: 50 points, 10 to 500 K, noise 0.03 MHz, shift at top -32.85 MHz
expansion x0: rms 0.0275 MHz; 300 K expansion -0.0, phonon -81.6 kHz/K
expansion x1: rms 0.0271 MHz; 300 K expansion -20.7, phonon -60.9 kHz/K
expansion x2: rms 0.0270 MHz; 300 K expansion -41.5, phonon -40.2 kHz/K
expansion x3: rms 0.0273 MHz; 300 K expansion -62.2, phonon -19.4 kHz/K
fit x1: modes 53.9 and 120.6 meV, couplings -25.0 and -219.5 MHz
free expansion factor: noise error 1.52, misfit bias excluded (true value 1)
expansion only: needs factor 3.86, i.e. dD/dP 58.0 MHz/GPa, rms 0.236 MHz
finished without a failed check
```
